# Margin comments on the single level in the wide-band limit

**The claim.** A level of energy $\varepsilon_0$ is coupled to a left lead $L$ and a right lead $R$. In the wide-band limit its retarded self-energy is $\Sigma=-i\Gamma/2$ with $\Gamma=\Gamma_L+\Gamma_R$ and $\Gamma_\alpha=2\pi|V_\alpha|^2\rho_\alpha$. From this follow

- the spectral function $A(E)=\dfrac{\Gamma}{(E-\varepsilon_0)^2+\Gamma^2/4}$,
- the lifetime $\tau=\hbar/\Gamma$,
- the zero-temperature occupation per spin $n=\dfrac12-\dfrac1\pi\arctan\dfrac{2(\varepsilon_0-E_F)}{\Gamma}$,
- the transmission $T(E)=\dfrac{\Gamma_L\Gamma_R}{(E-\varepsilon_0)^2+\Gamma^2/4}$.

## 1. "A level coupled to leads": the premises

For one spin direction, take the one-electron Hamiltonian

$$H=\varepsilon_0|d\rangle\langle d|+\sum_k\varepsilon_k|k\rangle\langle k|+\sum_k\left(V_k|k\rangle\langle d|+V_k^*|d\rangle\langle k|\right).$$

The states $|d\rangle$ and $|k\rangle$ are orthonormal, and each $k$ belongs to one lead, $L$ or $R$. Four premises are built in or added:

1. Electrons do not interact, so each one evolves under $H$ alone.
2. The leads have no direct coupling to each other.
3. The spacing of the lead levels goes to zero before the positive energy $\eta$, introduced below, goes to zero.
4. The function $\Gamma_\alpha(E)=2\pi\sum_{k\in\alpha}|V_k|^2\delta(E-\varepsilon_k)$ is constant inside the band of lead $\alpha$ and zero outside. The band edges then go to infinity at fixed $\Gamma_\alpha$.

If all states of lead $\alpha$ have the same $|V_k|^2=|V_\alpha|^2$, the sum over delta functions is the density of states $\rho_\alpha$ for one spin, and $\Gamma_\alpha=2\pi|V_\alpha|^2\rho_\alpha$. When a lead is enlarged, $\rho_\alpha$ grows in proportion to its size. The product stays finite if $|V_\alpha|^2$ falls in inverse proportion, as it does for normalised extended states that touch the level at one end.

## 2. "Eliminate the leads": two lines of algebra

The retarded Green's function is $G(E)=(E+i\eta-H)^{-1}$ with $\eta\to0^+$. Write $z=E+i\eta$ and take the $d$ column of $(z-H)G=1$:

$$(z-\varepsilon_0)G_{dd}-\sum_kV_k^*G_{kd}=1,\qquad (z-\varepsilon_k)G_{kd}-V_kG_{dd}=0.$$

The second equation gives $G_{kd}=V_kG_{dd}/(z-\varepsilon_k)$. Insert this into the first:

$$G_{dd}=\frac{1}{z-\varepsilon_0-\Sigma(z)},\qquad \Sigma(z)=\sum_k\frac{|V_k|^2}{z-\varepsilon_k}.$$

No expansion in $V_k$ was made. The sum runs over both leads, so $\Sigma=\Sigma_L+\Sigma_R$. This is why the widths add. From here on $G$ without indices means $G_{dd}$.

## 3. "The self-energy is imaginary": where the real part goes

With premises 3 and 4 the sum becomes an integral over the band of lead $\alpha$. Put $u=\varepsilon-E$, and let the band reach from $u=-a$ to $u=b$, with $a,b>0$. Then

$$\Sigma_\alpha=\frac{\Gamma_\alpha}{2\pi}\int_{-a}^{b}\frac{du}{-u+i\eta}
=-\frac{\Gamma_\alpha}{2\pi}\int_{-a}^{b}\frac{u+i\eta}{u^2+\eta^2}\,du .$$

The two parts are elementary:

$$\int_{-a}^{b}\frac{\eta\,du}{u^2+\eta^2}=\arctan\frac b\eta+\arctan\frac a\eta\;\to\;\pi,$$

$$\int_{-a}^{b}\frac{u\,du}{u^2+\eta^2}=\frac12\ln\frac{b^2+\eta^2}{a^2+\eta^2}\;\to\;\ln\frac ba .$$

Hence, for an energy inside the band,

$$\Sigma_\alpha(E)=\frac{\Gamma_\alpha}{2\pi}\ln\frac ab-\frac{i\Gamma_\alpha}{2}.$$

The imaginary part needs no wide band. The real part does. Let the band extend from $-r_\alpha D$ to $D$ on the energy axis, so that $a=E+r_\alpha D$ and $b=D-E$. As $D\to\infty$ at fixed $E$ and $r_\alpha$,

$$\ln\frac{E+r_\alpha D}{D-E}\to\ln r_\alpha .$$

The energy dependence disappears, but a constant survives unless $r_\alpha=1$. It shifts the level by $\sum_\alpha(\Gamma_\alpha/2\pi)\ln r_\alpha$. From here on, $\varepsilon_0$ denotes the shifted level. With this convention $\Sigma=-i\Gamma/2$ and

$$G(E)=\frac{1}{E-\varepsilon_0+i\Gamma/2}.$$

## 4. "Let $\eta\to0$": why the order of limits matters

Take a lead whose levels form an infinite ladder $\varepsilon_k=ks$, with integer $k$, spacing $s$ and equal couplings $V$. Summed symmetrically,

$$\Sigma(E+i\eta)=\sum_k\frac{V^2}{E+i\eta-ks}=\frac{\pi V^2}{s}\cot\frac{\pi(E+i\eta)}{s}.$$

If $\eta\to0$ at fixed $s$, this is real at every energy between the levels. If $s\to0$ at fixed $\eta$, and $V^2/s$ is held constant, the cotangent tends to $-i$ and

$$\Sigma\to-\frac{i\pi V^2}{s}=-\frac i2\,2\pi V^2\rho,\qquad \rho=\frac1s .$$

This is the same width as in comment 3, obtained from a sum instead of an integral.

## 5. "The spectral function": definition and norm

Define $A(E)=-2\,\mathrm{Im}\,G(E)$. Expanded in eigenstates $H|m\rangle=E_m|m\rangle$, the Green's function is $\sum_m|\langle d|m\rangle|^2/(E+i\eta-E_m)$, so

$$A(E)=2\pi\sum_m|\langle d|m\rangle|^2\,\delta(E-E_m).$$

With this convention the density of states on the level is $A/2\pi$, and the completeness of the eigenstates demands $\int A\,dE/2\pi=1$.

In the wide-band limit $|G|^2=1/[(E-\varepsilon_0)^2+\Gamma^2/4]$ and $\mathrm{Im}\,G=-(\Gamma/2)|G|^2$. Therefore

$$A=\Gamma|G|^2=\frac{\Gamma}{(E-\varepsilon_0)^2+\Gamma^2/4}.$$

An antiderivative is $2\arctan[2(E-\varepsilon_0)/\Gamma]$, which rises by $2\pi$ over the whole axis. The norm is preserved. The maximum is $4/\Gamma$, and half of it is reached at $E-\varepsilon_0=\pm\Gamma/2$, so $\Gamma$ is the full width at half maximum.

## 6. "The lifetime is $\hbar/\Gamma$": amplitude against probability

Put one electron on the level at $t=0$ with both leads empty. The amplitude to find it there later is

$$c(t)=\langle d|e^{-iHt/\hbar}|d\rangle=\int_{-\infty}^{\infty}\frac{dE}{2\pi}A(E)\,e^{-iEt/\hbar},$$

by the eigenstate form of $A$. For $t>0$ the exponential is bounded in the lower half-plane and $A$ falls off as $|E|^{-2}$, so the contour may be closed there, clockwise. The enclosed pole is $E=\varepsilon_0-i\Gamma/2$. Since

$$A=\frac{\Gamma}{(E-\varepsilon_0-i\Gamma/2)(E-\varepsilon_0+i\Gamma/2)},$$

the residue of $A$ is $\Gamma/(-i\Gamma)=i$. The clockwise contour contributes $-2\pi i$, and

$$c(t)=\frac{-2\pi i\cdot i}{2\pi}\,e^{-i\varepsilon_0t/\hbar-\Gamma t/2\hbar}=e^{-i\varepsilon_0t/\hbar}\,e^{-\Gamma t/2\hbar}.$$

The amplitude has the decay time $2\hbar/\Gamma$. The probability is its squared modulus, $P(t)=e^{-\Gamma t/\hbar}$. The mean time of departure is

$$\tau=\int_0^\infty t\left(-\frac{dP}{dt}\right)dt=\int_0^\infty P\,dt=\frac{\hbar}{\Gamma}.$$

## 7. "Exponential from the start": a puzzle at $t=0$

For a finite band, expand $c(t)$ to second order in $t$. The survival probability then starts as

$$P(t)=1-\frac{t^2}{\hbar^2}\left(\langle d|H^2|d\rangle-\langle d|H|d\rangle^2\right)+\dots=1-\frac{t^2}{\hbar^2}\sum_k|V_k|^2+\dots,$$

with zero slope. The exponential of comment 6 starts with slope $-\Gamma/\hbar$. The two statements do not conflict. If both bands have total width $W$, then $\sum_k|V_k|^2=\Gamma W/2\pi$, which diverges in the wide-band limit. The expansion loses its quadratic coefficient, and the slope at $t=0^+$ is free to be nonzero.

## 8. "An electron arrives from the left": the scattering state

Both the occupation and the transmission follow from the states that evolve out of a lead state $|k\rangle$. At energy $E=\varepsilon_k$, the outgoing solution of $H|\psi\rangle=E|\psi\rangle$ has the components

$$\psi_q=\delta_{qk}+\frac{V_q\psi_d}{E-\varepsilon_q+i\eta},\qquad (E-\varepsilon_0)\psi_d=\sum_qV_q^*\psi_q .$$

Insert the first relation into the second. The sum produces $V_k^*+\Sigma\psi_d$, so

$$\psi_d=V_k^*\,G(E),\qquad |\psi_d|^2=|V_k|^2|G(E)|^2 .$$

Sum this weight over all $k$ in lead $\alpha$, each with its filling $f_\alpha(\varepsilon_k)$:

$$n_\alpha=\int\frac{dE}{2\pi}\,\Gamma_\alpha|G(E)|^2f_\alpha(E).$$

Set $f_L=f_R=1$. The total is $\int dE\,\Gamma|G|^2/2\pi=\int dE\,A/2\pi=1$. The scattering states thus carry the whole weight of the level, and no bound state takes a share of it.

## 9. "The occupation": sign and factor of the arctangent

In equilibrium $f_L=f_R=f$, and the two contributions add up to $n=\int dE\,A(E)f(E)/2\pi$. At zero temperature $f=1$ below $E_F$ and $f=0$ above. With $y=2(E-\varepsilon_0)/\Gamma$, $dE=(\Gamma/2)\,dy$ and $A=(4/\Gamma)/(1+y^2)$,

$$n=\frac1\pi\int_{-\infty}^{2(E_F-\varepsilon_0)/\Gamma}\frac{dy}{1+y^2}
=\frac12-\frac1\pi\arctan\frac{2(\varepsilon_0-E_F)}{\Gamma}.$$

The sign can be read from the limits. A level far below $E_F$ makes the arctangent $-\pi/2$ and $n=1$, and a level far above gives $n=0$. At $\varepsilon_0=E_F$ the occupation is one half for every $\Gamma$.

## 10. "The transmission": counting the current through the bonds

The Schrödinger equation for a component in $R$ is $i\hbar\,\dot\psi_q=\varepsilon_q\psi_q+V_q\psi_d$. The rate at which the coupling feeds probability into $R$ is therefore

$$j_R=\frac2\hbar\,\mathrm{Im}\sum_{q\in R}\psi_q^*V_q\psi_d .$$

For a state arriving from the left, $\psi_q=V_q\psi_d/(E-\varepsilon_q+i\eta)$ in $R$. Its complex conjugate has the denominator $E-\varepsilon_q-i\eta$, whose inverse has the imaginary part $+\pi\delta(E-\varepsilon_q)$. So

$$j_R=\frac{2\pi}{\hbar}\sum_{q\in R}|V_q|^2\delta(E-\varepsilon_q)\,|\psi_d|^2=\frac{\Gamma_R}{\hbar}|V_k|^2|G|^2 .$$

Sum over the filled states $k$ of lead $L$, using $\sum_{k\in L}|V_k|^2\delta(E-\varepsilon_k)=\Gamma_L/2\pi$ and $2\pi\hbar=h$:

$$J_{L\to R}=\frac1h\int dE\,f_L(E)\,\Gamma_L\Gamma_R|G(E)|^2 .$$

To read off a probability, divide by the supply. At each energy the level couples to one combination of the degenerate states of a lead, so one channel is involved. A one-dimensional channel of length $\ell$ has $\ell/(2\pi\hbar v)$ states per unit energy moving towards the level with speed $v$, and each carries the current $v/\ell$. The supply is $1/h$ per unit energy, whatever $v$ is. The transmission probability is therefore

$$T(E)=\Gamma_L\Gamma_R|G(E)|^2=\frac{\Gamma_L\Gamma_R}{(E-\varepsilon_0)^2+\Gamma^2/4}.$$

It cannot exceed one. The peak value is $4\Gamma_L\Gamma_R/\Gamma^2$, and $\Gamma^2-4\Gamma_L\Gamma_R=(\Gamma_L-\Gamma_R)^2\ge0$. The peak reaches one when the couplings are equal.

## 11. "Current is conserved": what the left bonds carry

In lead $L$ the component $\psi_k$ contains the incoming part as well. The same formula for the rate into $L$ then has two terms:

$$j_L=\frac{2}{\hbar}|V_k|^2\,\mathrm{Im}\,G+\frac{\Gamma_L}{\hbar}|V_k|^2|G|^2 .$$

With $\mathrm{Im}\,G=-(\Gamma/2)|G|^2$ this equals $-(\Gamma_R/\hbar)|V_k|^2|G|^2=-j_R$. What leaves $L$ enters $R$. The balance fixes the width in $G$ as the sum $\Gamma_L+\Gamma_R$.

## 12. "Check it by wave matching": a route without Green's functions

Let each lead be a semi-infinite chain with site energy zero and hopping $-J$, joined to the level by $-v_L$ and $-v_R$. At the band centre $E=0$ the phase advances by $\pi/2$ per site. An incoming wave of unit amplitude, a reflected amplitude $r$ and a transmitted amplitude $t$ obey

$$iJ(1-r)=v_L\psi_d,\qquad -iJt=v_R\psi_d,\qquad -\varepsilon_0\psi_d=-v_L(1+r)-v_Rt .$$

The first two give $r=1+iv_L\psi_d/J$ and $t=iv_R\psi_d/J$. The third then yields

$$\psi_d=\frac{-2v_L}{-\varepsilon_0+i(v_L^2+v_R^2)/J},\qquad
|t|^2=\frac{4v_L^2v_R^2/J^2}{\varepsilon_0^2+(v_L^2+v_R^2)^2/J^2}.$$

The end site of a chain has a Green's function $g$ with $g=1/(E-J^2g)$, because removing one site leaves the same chain. At $E=0$ the retarded root is $g=-i/J$, so $\Sigma_\alpha=v_\alpha^2g=-iv_\alpha^2/J$ and $\Gamma_\alpha=2v_\alpha^2/J$. In these terms $|t|^2=\Gamma_L\Gamma_R/(\varepsilon_0^2+\Gamma^2/4)$, which is the transmission of comment 10 at $E=0$.

## 13. "Occupation and transmission": one angle behind both

The occupation formula says $\pi n=\pi/2-\arctan y_F$ with $y_F=2(\varepsilon_0-E_F)/\Gamma$. Hence $\sin^2\pi n=\cos^2(\arctan y_F)=1/(1+y_F^2)$, and

$$T(E_F)=\frac{4\Gamma_L\Gamma_R}{\Gamma^2}\,\sin^2\pi n .$$

At zero temperature, the filling of the level and the ratio of the couplings fix the transmission at the Fermi energy.

For the conductance, subtract the current of the states from $R$, for which the two labels are exchanged. The net charge current per spin has magnitude $(e/h)\int T(E)(f_L-f_R)\,dE$. At zero temperature a bias $U$ opens a window of width $eU$. As $U\to0$ the conductance per spin becomes $(e^2/h)\,T(E_F)$.

## 14. An oxygen-vacancy level in a thin MgO barrier

Treat the vacancy as one orbital level, equal for both spins, between two nonmagnetic metal electrodes at zero temperature. The electron repulsion on the vacancy is left out, in keeping with premise 1. The level is assumed to lie at the middle of the gap and 20 meV above $E_F$. The vacancy is assumed to sit nearer the left electrode, with assumed widths $\Gamma_L=$ 12 meV and $\Gamma_R=$ 3 meV. The results below belong to this model.

| Quantity | Formula | Value |
|---|---|---|
| total width | $\Gamma_L+\Gamma_R$ | 15.0 meV |
| lifetime | $\hbar/\Gamma$ | 43.9 fs |
| occupation per spin | $\frac12-\frac1\pi\arctan\frac{2(\varepsilon_0-E_F)}{\Gamma}$ | 0.114 |
| peak transmission | $4\Gamma_L\Gamma_R/\Gamma^2$ | 0.640 |
| transmission at $E_F$ | $\Gamma_L\Gamma_R/[(\varepsilon_0-E_F)^2+\Gamma^2/4]$ | 0.0789 |
| conductance, both spins | $2T(E_F)$ in units of $e^2/h$ | 0.158 |

The sum over $k$ contains electrode states and no band states of MgO. The gap of MgO, $E_g=$ 7.83 eV (compiled value, Miglio 2020), tells how much of the Lorentzian lies at energies where the omitted bands begin. For a level at mid-gap the weight outside the gap is

$$1-\int_{\varepsilon_0-E_g/2}^{\varepsilon_0+E_g/2}\frac{dE}{2\pi}A(E)=1-\frac2\pi\arctan\frac{E_g}{\Gamma},$$

which is 0.00122 here. The remaining fraction, 0.99878, lies inside the gap.